# Why coherent twins reflect electrons weakly and disordered boundaries more strongly: verification in Python

```python
# Result under test: at mid-band and normal incidence in a one-orbital fcc model
# a coherent (111) twin reflects weakly, since its first two neighbour shells are
# intact, while a layer that has lost bonds acts as a stronger delta barrier,
# R = S^2/(S^2 + (hbar v)^2).
# Symbols: t(r) = -t1 exp(-q(r/d-1)) hopping; d nearest-neighbour distance;
# theta phase per layer; p fraction of bonds kept; u site barrier; S = u*a;
# a layer spacing; delta altered coupling across the twin plane.
# Lengths in the geometry are in units of d, energies are in eV.
# Hopping is cut off after the third fcc shell. The sign and size of delta, the
# twin reflection and its ratio to the disordered value depend on this cutoff.
import numpy as np
from collections import Counter
from scipy.integrate import solve_ivp

t1, q_decay, spacing_nm, p = 1.0, 4.0, 0.2, 0.8
theta0 = np.pi / 2
layers = np.arange(-6, 7)
centre = 6
h = np.sqrt(2 / 3)
fcc, twin = layers % 3, np.abs(layers) % 3
flat = layers * h


def hopping(r, q=q_decay):
    return -t1 * np.exp(-q * (r - 1))


def distances(stack, heights, n, m, cutoff):
    """Distances from one atom of layer n to the atoms of layer m."""
    i, j = np.meshgrid(np.arange(-4, 5), np.arange(-4, 5))
    shift = (stack[m] - stack[n]) / 3
    x = (i + shift) + 0.5 * (j + shift)
    y = np.sqrt(3) / 2 * (j + shift)
    r = np.sqrt(x**2 + y**2 + (heights[m] - heights[n])**2).ravel()
    return r[(r > 1e-6) & (r < cutoff)]


def layer_hamiltonian(stack, heights=flat, cutoff=1.74, q=q_decay):
    """Chain Hamiltonian for zero in-plane wavevector, from atom positions."""
    size = len(layers)
    return np.array([[hopping(distances(stack, heights, n, m, cutoff), q).sum()
                      for m in range(size)] for n in range(size)])


def shells(stack, n):
    r = np.concatenate([distances(stack, flat, n, m, 1.74)
                        for m in range(len(layers))])
    return Counter(np.round(r**2, 3).tolist())


def slope(bulk, theta):
    c1, c2 = bulk[centre, centre + 1], bulk[centre, centre + 2]
    return -2 * c1 * np.sin(theta) - 4 * c2 * np.sin(2 * theta)


def reflection(H, bulk, theta):
    """Wave matching with propagating and evanescent lead waves."""
    c0, c1, c2 = bulk[centre, centre:centre + 3]
    energy = c0 + 2 * c1 * np.cos(theta) + 2 * c2 * np.cos(2 * theta)
    lam = 0.0
    if abs(c2) > 1e-14:
        c = -c1 / (2 * c2) - np.cos(theta)
        root = np.sqrt(complex(c * c - 1))
        lam = min(c + root, c - root, key=abs)
    inner = 2
    P = np.zeros((13, 9), complex)
    incoming = np.zeros(13, complex)
    for row, n in enumerate(layers):
        if abs(n) <= inner:
            P[row, n + inner] = 1
        elif n < 0:
            incoming[row] = np.exp(1j * theta * n)
            P[row, 5] = np.exp(-1j * theta * n)
            P[row, 6] = lam**int(-n - inner)
        else:
            P[row, 7] = np.exp(1j * theta * n)
            P[row, 8] = lam**int(n - inner)
    A = (H - energy * np.eye(13))[np.abs(layers) <= inner + 2]
    sol = np.linalg.lstsq(A @ P, -A @ incoming, rcond=None)[0]
    assert np.max(np.abs(A @ (P @ sol + incoming))) < 1e-9
    R, T = abs(sol[5])**2, abs(sol[7])**2
    assert abs(R + T - 1) < 1e-9
    return R


def thin_bonds(H, fraction):
    """Scale every bond of the central layer; the site energy is zero."""
    out = H.copy()
    out[centre, :] *= fraction
    out[:, centre] *= fraction
    out[centre, centre] = fraction * H[centre, centre]
    return out


# Continuum delta law against a narrow finite barrier (hbar^2/2m = 1).
k, S, width = 1.3, 2.0, 1e-4
ode = solve_ivp(lambda x, y: [y[1], (S / width - k * k) * y[0]],
                (width, 0), [1 + 0j, 1j * k], rtol=1e-10, atol=1e-12)
psi, dpsi = ode.y[:, -1]
R_narrow = abs((psi - dpsi / (1j * k)) / (psi + dpsi / (1j * k)))**2
R_delta = S**2 / (S**2 + (2 * k)**2)
assert abs(R_narrow - R_delta) < 1e-3  # finite width gives order S*width

# Neighbour shells: keys are squared distances in units of d^2.
bulk_shell = shells(fcc, centre)
plane_shell = shells(twin, centre)
next_shell = shells(twin, centre + 1)
for shell in (plane_shell, next_shell):
    assert shell[1.0] == bulk_shell[1.0] and shell[2.0] == bulk_shell[2.0]
assert plane_shell == bulk_shell and next_shell != bulk_shell

# Twin: transparent through the second shell, weakly reflecting beyond it.
for cutoff in (1.1, 1.5):
    b = layer_hamiltonian(fcc, cutoff=cutoff)
    w = layer_hamiltonian(twin, cutoff=cutoff)
    assert max(reflection(w, b, x) for x in (0.5, 1.2, 2.4)) < 1e-18
bulk, H_twin = layer_hamiltonian(fcc), layer_hamiltonian(twin)
changed = np.argwhere(np.abs(H_twin - bulk) > 1e-12) - centre
assert sorted(map(tuple, changed.tolist())) == [(-1, 1), (1, -1)]
delta = hopping(np.sqrt(8 / 3)) - 3 * hopping(np.sqrt(3))
v_full = slope(bulk, theta0)
R_twin = reflection(H_twin, bulk, theta0)
R_twin_born = (2 * delta / v_full)**2
assert abs(R_twin / R_twin_born - 1) < 0.1  # leading order in delta
for x in (0.8, theta0, 2.0):
    weak = reflection(bulk + 0.01 * (H_twin - bulk), bulk, x)
    assert abs(weak / (0.02 * delta / slope(bulk, x))**2 - 1) < 0.01

# Disordered layer after lateral averaging, nearest neighbours only.
near = layer_hamiltonian(fcc, cutoff=1.1)
T_layer = -3 * t1


def site_barrier(theta, fraction):
    rise = 6 * t1 * (1 - fraction)
    return (2 * T_layer * np.cos(theta) * (1 - 1 / fraction**2)
            + rise / fraction**2)


def barrier_reflection(theta, fraction):
    u = site_barrier(theta, fraction)
    return u**2 / (u**2 + (2 * T_layer * np.sin(theta))**2)


for fraction in (0.6, 0.8, 0.95):
    for x in (0.4, 1.1, theta0, 2.5):
        assert abs(reflection(thin_bonds(near, fraction), near, x)
                   - barrier_reflection(x, fraction)) < 1e-9
R_dis = reflection(thin_bonds(near, p), near, theta0)
R_dis_full = reflection(thin_bonds(bulk, p), bulk, theta0)
assert R_dis_full > 10 * R_twin
theta_clear = np.arccos(-1 / (1 + p))
R_clear = reflection(thin_bonds(near, p), near, theta_clear)
assert R_clear < 1e-16

# Twelve neighbours kept, but one interlayer gap widened by ten per cent.
wide = flat + 0.1 * h * (layers > 0)
count_wide = sum(len(distances(twin, wide, centre, m, 1.2)) for m in range(13))
H_wide = layer_hamiltonian(twin, wide, cutoff=1.2)
bond_wide = np.sqrt(1 / 3 + 2 / 3 * 1.1**2)
beta = hopping(bond_wide) / hopping(1.0)
for x in (0.7, theta0, 2.2):
    loss = (1 - beta**2)**2
    expected = loss / (loss + 4 * beta**2 * np.sin(x)**2)
    assert abs(reflection(H_wide, near, x) - expected) < 1e-9
R_wide = reflection(H_wide, near, theta0)
assert count_wide == 12 and R_wide > 10 * R_twin

# Three-dimensional boundary layer, N x N lateral cell, nearest neighbours.
# The standard error of the total R covers sampling only: larger cells give
# about 0.12 to 0.13, a shift well beyond that error.
N, samples = 10, 80
index = np.arange(N * N)
ix, iy = index // N, index % N
F = np.exp(2j * np.pi * (np.outer(ix, ix) + np.outer(iy, iy)) / N) / N
kx, ky = 2 * np.pi * ix / N, 2 * np.pi * iy / N
cosines = 2 * (np.cos(kx) + np.cos(ky) + np.cos(kx - ky))
E3 = -6 * t1
f_abs = t1 * np.abs(1 + np.exp(1j * kx) + np.exp(1j * ky))
z = (E3 + t1 * cosines) / (2 * f_abs)
is_open = np.abs(z) < 1
g = np.where(is_open, z - 1j * np.sqrt(np.maximum(1 - z**2, 0)),
             z - np.sign(z) * np.sqrt(np.maximum(z**2 - 1, 0))) / f_abs
g_surface = (F * g) @ F.conj().T
flux_weight = np.sqrt(np.maximum(-2 * g.imag, 0))
up = [(0, 0), (-1, 0), (0, -1)]
down = [(0, 0), (1, 0), (0, 1)]


def bonds(offsets, keep):
    M = np.zeros((N * N, N * N))
    for dx, dy in offsets:
        M[index, ((ix + dx) % N) * N + (iy + dy) % N] -= t1 * keep()
    return M


def scattering(left_offsets, keep):
    """Reflection and transmission matrices between in-plane wavevectors."""
    plane = bonds([(1, 0), (0, 1), (1, -1)], keep)
    left, right = bonds(left_offsets, keep), bonds(up, keep)
    G = np.linalg.inv(E3 * np.eye(N * N) - plane - plane.T
                      - left @ g_surface @ left.T
                      - right @ g_surface @ right.T)
    WL, WR = (left @ F) * flux_weight, (right @ F) * flux_weight
    r = -np.eye(N * N) + 1j * WL.conj().T @ G @ WL
    return r, 1j * WR.conj().T @ G @ WL


n_open = int(is_open.sum())
r3, tr3 = scattering(up, lambda: np.ones(N * N))
T_twin_total = np.sum(np.abs(tr3)**2)
assert abs(T_twin_total - n_open) < 1e-8
r3, tr3 = scattering(down, lambda: np.full(N * N, p))
assert abs(abs(r3[0, 0])**2 - barrier_reflection(theta0, p)) < 1e-9

rng = np.random.default_rng(7)
amplitudes, totals = [], []
for _ in range(samples):
    r3, tr3 = scattering(down, lambda: (rng.random(N * N) < p).astype(float))
    back = np.sum(np.abs(r3[is_open, 0])**2)
    assert abs(back + np.sum(np.abs(tr3[:, 0])**2) - 1) < 1e-8
    amplitudes.append(r3[0, 0])
    totals.append(back)
R_coherent = abs(np.mean(amplitudes))**2
R_total = np.mean(totals)
R_error = np.std(totals, ddof=1) / np.sqrt(samples)
assert R_total - 3 * R_error > 10 * R_twin

print(f"hopping t1 = {t1:.1f} eV, decay q = {q_decay:.1f}")
print(f"layer spacing a = {spacing_nm:.1f} nm, bonds kept p = {p:.1f}")
print(f"phase per layer theta = {theta0:.4f} rad")
print(f"narrow barrier R = {R_narrow:.5f}, delta law R = {R_delta:.5f}")
print("neighbours at squared distance 1, 2, 8/3, 3 (units d^2):")
for name, s in (("fcc bulk", bulk_shell), ("twin plane", plane_shell),
                ("layer next to twin plane", next_shell)):
    print(f"  {name}: {s[1.0]}, {s[2.0]}, {s[2.667]}, {s[3.0]}")
print(f"t(sqrt(8/3) d) = {hopping(np.sqrt(8/3)):.5f} eV")
print(f"t(sqrt(3) d) = {hopping(np.sqrt(3)):.5f} eV")
print(f"altered coupling delta = {delta:.5f} eV")
print(f"adjacent-layer coupling, three shells = {bulk[6, 7]:.4f} eV")
print(f"second-layer coupling, three shells = {bulk[6, 8]:.4f} eV")
print(f"dE/dtheta, three shells = {v_full:.4f} eV")
print(f"twin strength 2|delta|a = {2*abs(delta)*spacing_nm:.5f} eV nm")
print(f"twin R: wave matching = {R_twin:.3e}, formula = {R_twin_born:.3e}")
# This trend with q belongs to the three-shell cutoff; a long tail reverses it.
for q in (3.0, 5.0):
    value = reflection(layer_hamiltonian(twin, q=q),
                       layer_hamiltonian(fcc, q=q), theta0)
    print(f"twin R at three-shell cutoff, decay q = {q:.1f}: {value:.3e}")
u0 = site_barrier(theta0, p)
print(f"mean coordination of disordered layer = {12*p:.1f}")
print(f"in-plane energy rise Delta = {6*t1*(1-p):.3f} eV")
print(f"disordered site barrier u = {u0:.4f} eV")
print(f"disordered strength S = u a = {u0*spacing_nm:.4f} eV nm")
print(f"hbar v, nearest neighbours = {slope(near,theta0)*spacing_nm:.4f} eV nm")
print(f"disordered R, nearest neighbours = {R_dis:.5f}")
print(f"disordered R, all three shells = {R_dis_full:.5f}")
print(f"ratio disordered/twin, three-shell cutoff = {R_dis_full/R_twin:.1f}")
print(f"transparent phase theta = {theta_clear:.4f} rad")
print(f"transparent energy E' = {2*T_layer*np.cos(theta_clear):.4f} eV")
print(f"stretched gap: neighbours = {count_wide}, bond = {bond_wide:.4f} d")
print(f"stretched gap: beta = {beta:.4f}, R = {R_wide:.5f}")
print(f"3D cell: {N} x {N} atoms, {samples} samples, E = {E3:.1f} eV")
print(f"3D twin: open channels = {n_open}, transmission = {T_twin_total:.6f}")
print(f"random bonds: coherent specular R = {R_coherent:.4f}")
print(f"random bonds: total R = {R_total:.4f} +/- {R_error:.4f} (std. error)")
print(f"random coherent R / averaged-barrier R = {R_coherent/R_dis:.3f}")
print("OK")
```

It prints:

```
hopping t1 = 1.0 eV, decay q = 4.0
layer spacing a = 0.2 nm, bonds kept p = 0.8
phase per layer theta = 1.5708 rad
narrow barrier R = 0.37176, delta law R = 0.37175
neighbours at squared distance 1, 2, 8/3, 3 (units d^2):
  fcc bulk: 12, 6, 0, 24
  twin plane: 12, 6, 0, 24
  layer next to twin plane: 12, 6, 1, 21
t(sqrt(8/3) d) = -0.07950 eV
t(sqrt(3) d) = -0.05349 eV
altered coupling delta = 0.08098 eV
adjacent-layer coupling, three shells = -3.8932 eV
second-layer coupling, three shells = -0.1605 eV
dE/dtheta, three shells = 7.7863 eV
twin strength 2|delta|a = 0.03239 eV nm
twin R: wave matching = 4.332e-04, formula = 4.326e-04
twin R at three-shell cutoff, decay q = 3.0: 1.654e-03
twin R at three-shell cutoff, decay q = 5.0: 9.799e-05
mean coordination of disordered layer = 9.6
in-plane energy rise Delta = 1.200 eV
disordered site barrier u = 1.8750 eV
disordered strength S = u a = 0.3750 eV nm
hbar v, nearest neighbours = 1.2000 eV nm
disordered R, nearest neighbours = 0.08897
disordered R, all three shells = 0.04867
ratio disordered/twin, three-shell cutoff = 112.4
transparent phase theta = 2.1598 rad
transparent energy E' = 3.3333 eV
stretched gap: neighbours = 12, bond = 1.0677 d
stretched gap: beta = 0.7627, R = 0.06991
3D cell: 10 x 10 atoms, 80 samples, E = -6.0 eV
3D twin: open channels = 19, transmission = 19.000000
random bonds: coherent specular R = 0.0578
random bonds: total R = 0.1067 +/- 0.0022 (std. error)
random coherent R / averaged-barrier R = 0.650
OK
```
